\section*{Shear-Induced Linear Spin Splitting in the GaAs Gamma Conduction Valley}

\section{The term a spin-transport calculation has to include}

A calculation of spin precession in a strained n-type GaAs channel has to decide whether the spin-orbit field of the unstrained crystal is enough. If the strain has off-diagonal components on the cube axes, a term linear in wavevector must be considered beside the cubic one, and at low carrier density it can be the larger. The decision rests on the tensor form of this term, which says which electrons feel a given shear, and on its size.

Let $x,y,z$ be the cube axes, $\mathbf k$ the wavevector measured from $\Gamma$, and $\varepsilon_{ij}=\varepsilon_{ji}$ the tensor strain, so that $\varepsilon_{xy}$ is half the engineering shear. Collect the shears in
\begin{equation}
\mathbf e=(\varepsilon_{yz},\varepsilon_{zx},\varepsilon_{xy}).
\end{equation}
The strain is uniform and static, and there is no magnetic field. The result, to first order in $\mathbf k$ and in $\mathbf e$, is
\begin{equation}
H_{\rm spin}=\frac{C_3}{2}\,\boldsymbol\sigma\cdot(\mathbf k\times\mathbf e),
\qquad
\Delta E=|C_3|\,|\mathbf k\times\mathbf e| ,
\label{result}
\end{equation}
where $\boldsymbol\sigma$ are the Pauli matrices and $C_3$ is a material constant. Energies are in eV and lengths in nm, so $C_3$ is in eV\,nm.

\section{First derivation: invariants of the zinc-blende group}

\subsection{What a doublet allows}

The conduction state at $\Gamma$ is a spin doublet whose orbital part is unchanged by every operation of the tetrahedral group $T_d$. Any Hermitian $2\times2$ matrix acting on it has the form
\begin{equation}
H=h_0(\mathbf k,\varepsilon)+\boldsymbol\sigma\cdot\mathbf b(\mathbf k,\varepsilon),
\end{equation}
with real $h_0$ and $\mathbf b$. Time reversal sends $\boldsymbol\sigma\to-\boldsymbol\sigma$ and $\mathbf k\to-\mathbf k$ and leaves the strain alone. Invariance therefore requires
\begin{equation}
\mathbf b(-\mathbf k,\varepsilon)=-\mathbf b(\mathbf k,\varepsilon).
\end{equation}
Hence $\mathbf b(0,\varepsilon)=0$: strain without wavevector does not split the doublet. The lowest shear term is bilinear,
\begin{equation}
\boldsymbol\sigma\cdot\mathbf b=\sum_{ijm}\Lambda_{ijm}\,\sigma_i k_j e_m ,
\label{general}
\end{equation}
with 27 coefficients to be restricted by symmetry.

If crystal, strain and electron are transformed together by an operation $R$ of the unstrained crystal, the energy operator keeps its form. The replacements are
\begin{equation}
\mathbf k\to R\mathbf k,\qquad
\varepsilon\to R\varepsilon R^{T},\qquad
\boldsymbol\sigma\to(\det R)\,R\boldsymbol\sigma .
\end{equation}
The determinant appears because spin is an axial vector. The group $T_d$ is generated by the twofold rotations about the cube axes, a threefold rotation about $[111]$, and the mirror that exchanges $x$ and $y$.

\subsection{Reducing 27 coefficients to one}

The twofold rotation about $z$ reverses $k_x$, $k_y$, $\sigma_x$ and $\sigma_y$. It also reverses $\varepsilon_{yz}=e_x$ and $\varepsilon_{zx}=e_y$, while $\varepsilon_{xy}=e_z$ keeps its sign. A product $\sigma_i k_j e_m$ thus gains one factor $-1$ for each index that is not $z$. It survives if the number of such indices is even; since there are three indices, the number equal to $z$ must be odd. The rotations about $x$ and $y$ give the same condition for $x$ and $y$. Three odd numbers that add up to three are all one, so $i,j,m$ are all different and six products remain.

The threefold rotation permutes $x\to y\to z\to x$. It makes the three coefficients with $(ijm)$ an even permutation of $(xyz)$ equal, and likewise the three with an odd one:
\begin{align}
\boldsymbol\sigma\cdot\mathbf b={}&A(\sigma_xk_ye_z+\sigma_yk_ze_x+\sigma_zk_xe_y)\nonumber\\
&+B(\sigma_xk_ze_y+\sigma_yk_xe_z+\sigma_zk_ye_x).
\end{align}
The mirror exchanges $k_x$ with $k_y$. It exchanges $\varepsilon_{yz}$ with $\varepsilon_{zx}$, that is, $e_x$ with $e_y$. Its determinant is $-1$, so $\sigma_z\to-\sigma_z$, and therefore
\begin{equation}
\sigma_zk_xe_y\;\to\;-\sigma_zk_ye_x .
\end{equation}
Invariance demands $B=-A$. The sum is then a triple product, and with $A=C_3/2$ it is Eq.~(\ref{result}). In components,
\begin{equation}
\mathbf b=\frac{C_3}{2}
\begin{pmatrix}
k_y\varepsilon_{xy}-k_z\varepsilon_{zx}\\
k_z\varepsilon_{yz}-k_x\varepsilon_{xy}\\
k_x\varepsilon_{zx}-k_y\varepsilon_{yz}
\end{pmatrix}.
\label{components}
\end{equation}
Because $(\boldsymbol\sigma\cdot\mathbf b)^2=|\mathbf b|^2$, the energies are $h_0\pm|\mathbf b|$. Their separation $2|\mathbf b|$ gives the splitting in Eq.~(\ref{result}).

For a single shear $\varepsilon_{xy}$, $\mathbf b=(C_3\varepsilon_{xy}/2)(k_y,-k_x,0)$. The spin axis lies in the $xy$ plane at right angles to the in-plane wavevector, and electrons moving along $z$ are not split by this term. For equal shears, $\mathbf e\parallel[111]$, the silent direction is $[111]$.

\subsection{Neighbouring terms found by the same rules}

Without strain, the twofold rotations leave only $\sigma_ik_i$ among the linear products. The mirror reverses $\sigma_zk_z$, so the unstrained crystal has no linear term.

For diagonal strain the twofold rotations again leave $i=j$, in products $\sigma_ik_i\varepsilon_{mm}$. The mirror removes $\sigma_zk_z\varepsilon_{zz}$ and turns $\sigma_zk_z\varepsilon_{xx}$ into $-\sigma_zk_z\varepsilon_{yy}$. With the cyclic permutations, one further invariant follows:
\begin{equation}
H_D=D\left[\sigma_xk_x(\varepsilon_{yy}-\varepsilon_{zz})+\text{cyclic}\right].
\label{diagonal}
\end{equation}
Equal diagonal strains cancel in it, so a pure volume change gives no linear splitting.

The product $k_ik_j$ transforms like $\varepsilon_{ij}$. Replacing one by the other in Eq.~(\ref{diagonal}) gives $k_x(k_y^2-k_z^2)$ in the $x$ component. The same replacement in $\mathbf k\times\mathbf e$ gives $k_y(k_xk_y)-k_z(k_zk_x)$, which is the same expression. The unstrained cubic term, the Dresselhaus term, is therefore
\begin{equation}
b_x^{(3)}=\gamma k_x(k_y^2-k_z^2)\quad\text{and cyclic}.
\label{cubic}
\end{equation}
Inversion would reverse $\mathbf k$ but neither $\boldsymbol\sigma$ nor $\varepsilon$, so all these terms vanish in a crystal with an inversion centre.

\section{Second derivation: momentum out, shear back}

\subsection{The coupled bands}

The second route starts from a mean-field model with one $s$-like conduction function $S$ and three valence functions $X,Y,Z$, all real, each with two spin states. Let the conduction edge be zero, $E_g$ the gap and $\Delta$ the valence spin-orbit splitting.

The term $(\hbar/m_0)\mathbf k\cdot\mathbf p$ couples $S$ to $X$. Since $p_x=-i\hbar\partial_x$ and the functions are real, the matrix element is imaginary and can be written $iPk_x$, with real $P=-(\hbar^2/m_0)\langle S|\partial_x|X\rangle$. The change of crystal potential under strain is a real operator. As seen above, $\varepsilon_{yz}$ transforms like $x$, so shear gives a real coupling $C_2\varepsilon_{yz}$ between $S$ and $X$. Any displacement of the two sublattices caused by the shear has the same symmetry and is included in $C_2$. Together,
\begin{equation}
V_i=\langle S|H|i\rangle=iPk_i+C_2e_i ,\qquad i=X,Y,Z.
\label{coupling}
\end{equation}

The valence block is
\begin{equation}
H_v=-E_g-\frac{\Delta}{3}+\frac{\Delta}{3}\,\mathbf L\cdot\boldsymbol\sigma,
\qquad (L_a)_{ij}=-i\epsilon_{aij},
\end{equation}
where $\epsilon_{aij}$ is the antisymmetric symbol and $\mathbf L$ is an angular momentum of size one. From $\mathbf J=\mathbf L+\boldsymbol\sigma/2$ one has $\mathbf L\cdot\boldsymbol\sigma=J(J+1)-11/4$. This equals $1$ for $J=3/2$ and $-2$ for $J=1/2$, so the valence energies are $-E_g$ and $-E_g-\Delta$, as they should be.

\subsection{Eliminating the valence states}

Let $\psi_s$ and $\psi_v$ be the conduction and valence parts of an eigenvector with energy $E$ near zero. The valence rows of the eigenvalue equation give $\psi_v=(E-H_v)^{-1}V^\dagger\psi_s$. Inserting this into the conduction rows, and neglecting $E$ beside $E_g$, gives
\begin{equation}
H_{\rm eff}=V(-H_v)^{-1}V^\dagger .
\end{equation}
Strain inside $H_v$ can be left out here. It would add a power of strain to the term sought, or a power of $\mathbf k$ when it acts between two momentum couplings.

The inverse has the same two eigenspaces as $\mathbf L\cdot\boldsymbol\sigma$, so $(-H_v)^{-1}=\alpha+\beta\,\mathbf L\cdot\boldsymbol\sigma$ with
\begin{equation}
\alpha+\beta=\frac1{E_g},\qquad
\alpha-2\beta=\frac1{E_g+\Delta}.
\end{equation}
Subtraction gives
\begin{equation}
\beta=\frac13\left(\frac1{E_g}-\frac1{E_g+\Delta}\right)
=\frac{\Delta}{3E_g(E_g+\Delta)} .
\end{equation}
The part with $\alpha$ does not contain the spin. The other part is
\begin{equation}
\beta\sum_{aij}V_i(-i\epsilon_{aij})\sigma_aV_j^*
=-i\beta\,\boldsymbol\sigma\cdot(\mathbf V\times\mathbf V^*).
\end{equation}
In the vector product, $\mathbf k\times\mathbf k$ and $\mathbf e\times\mathbf e$ vanish, and the two mixed terms add:
\begin{align}
\mathbf V\times\mathbf V^*
&=(iP\mathbf k+C_2\mathbf e)\times(-iP\mathbf k+C_2\mathbf e)\nonumber\\
&=iPC_2\,\mathbf k\times\mathbf e-iPC_2\,\mathbf e\times\mathbf k
=2iPC_2\,\mathbf k\times\mathbf e .
\end{align}
Since $-i\cdot2i=2$, the spin term is $2\beta PC_2\,\boldsymbol\sigma\cdot(\mathbf k\times\mathbf e)$. It has the form of Eq.~(\ref{result}), with
\begin{equation}
C_3=4\beta PC_2=\frac{4PC_2\Delta}{3E_g(E_g+\Delta)} .
\label{c3}
\end{equation}

The electron makes a virtual visit to the valence band, out by momentum and back by shear, or in the reverse order. Spin-orbit coupling keeps the two orders from cancelling in the spin-dependent part. For $\Delta\ll E_g$ the constant grows as $4PC_2\Delta/(3E_g^2)$. For $\Delta\gg E_g$ it tends to $4PC_2/(3E_g)$, because the lower valence band is then too far away to oppose the upper one.

\section{A sheared GaAs channel at 4 K}

Consider a channel thick enough to be treated as bulk, with $\varepsilon_{xy}=0.10\%$ and $n=3.0\times10^{16}$ cm$^{-3}$. Rough GaAs-like values are $C_3=0.50$ eV\,nm, $\gamma=0.025$ eV\,nm$^3$, $E_g=1.50$ eV, $\Delta=0.34$ eV, $P=1.00$ eV\,nm and an effective mass of $0.067\,m_0$. Equation~(\ref{c3}) then requires
\begin{equation}
C_2=\frac{3(0.50)(1.50)(1.84)}{4(1.00)(0.34)}\ {\rm eV}\simeq3.0\ {\rm eV}.
\end{equation}
This is the value the model needs to reproduce the chosen $C_3$, not an independent prediction.

With $n=3.0\times10^{-5}$ nm$^{-3}$, the Fermi wavevector is $k_F=(3\pi^2n)^{1/3}=0.096$ nm$^{-1}$ and the Fermi energy is 5.3 meV. For $\mathbf k$ along $[100]$, where the cubic term vanishes,
\begin{equation}
\Delta E=C_3\varepsilon_{xy}k_F
=(0.50)(0.0010)(0.0961)\ {\rm eV}=48\ \mu{\rm eV},
\end{equation}
or $1.8\times10^{-6}$ hartree. The precession period is $2\pi\hbar/\Delta E=86$ ps. Multiplying it by the velocity $\hbar k_F/m$ cancels the wavevector and gives the length
\begin{equation}
\ell=\frac{2\pi\hbar^2}{mC_3\varepsilon_{xy}}=14\ \mu{\rm m}.
\end{equation}

Along the in-plane diagonals the cubic term matters. For $\mathbf k=k(1,1,0)/\sqrt2$, Eqs.~(\ref{components}) and (\ref{cubic}) both give fields along $(1,-1,0)$. For $\mathbf k=k(1,-1,0)/\sqrt2$ the cubic field points along $(1,1,0)$ and the shear field, for $C_3\varepsilon_{xy}>0$, along $(-1,-1,0)$. Hence
\begin{equation}
\Delta E_{[110]}=|C_3\varepsilon_{xy}k+\gamma k^3|,\qquad
\Delta E_{[1\bar10]}=|C_3\varepsilon_{xy}k-\gamma k^3|.
\end{equation}
At $k_F$ the cubic part is 22 $\mu$eV, so the two splittings are 70 and 26 $\mu$eV. Reversing the shear exchanges the two directions. The two parts are equal at $k=\sqrt{C_3\varepsilon_{xy}/\gamma}=0.14$ nm$^{-1}$. Below this wavevector the shear term is the larger on these diagonals; above it the cubic term is. At the present density neither can be dropped.

The linear formula itself holds well here. Numerical diagonalization of the eight-band matrix at $k_F$ along $[100]$, with a coupling of $-8$ eV times $\varepsilon_{xy}$ added between $X$ and $Y$, gives a splitting 1\% below it.

Scattering is a stronger restriction. For a rough mobility of 5000 cm$^2$/Vs, the scattering time $m\mu/e$ is 0.19 ps. The corresponding broadening $\hbar/\tau$ is 3.5 meV, some seventy times the splitting, so two separate levels would not be resolved. Between collisions the spin turns by $\Delta E\,\tau/\hbar=0.014$ rad. The splitting then acts as a small precession whose axis generally changes when a collision changes $\mathbf k$, and $\ell$ is a scale for coherent precession, not a path one electron covers without collision.

Thermal smearing is modest, with $k_BT=0.34$ meV against a Fermi energy of 5.3 meV. The free-electron picture is less secure. With a relative permittivity of 13 the donor Bohr radius is 10 nm, and $n^{1/3}$ times this radius is 0.32, not far above the rough metallic threshold of 0.25. The product of Fermi wavevector and mean free path is only 3.

\subsection*{The model beside a real strained layer}

The chosen $C_3$ has the rough size found for GaAs but is not known to two figures, and the splitting scales with it. The value of $\gamma$ is less certain still: published values for GaAs run from below 0.01 to nearly 0.03 eV\,nm$^3$, and 0.025 lies near the upper end. With $\gamma=0.011$ eV\,nm$^3$ the two diagonal splittings become 58 and 38 $\mu$eV, the two parts are equal at 0.21 nm$^{-1}$, and the thickness of 31 nm found below becomes 21 nm. A shear of 0.10\% is substantial: with a rough $C_{44}=60$ GPa, uniaxial stress along $[110]$ must reach $4C_{44}\varepsilon_{xy}=240$ MPa. Such stress also produces diagonal strain. With rough values $C_{11}=120$ and $C_{12}=55$ GPa,
\begin{equation}
\varepsilon_{yy}-\varepsilon_{zz}=\frac{240\ {\rm MPa}}{2(C_{11}-C_{12})}=0.185\% .
\end{equation}
For $\mathbf k\parallel[100]$ the field of Eq.~(\ref{diagonal}) is along $x$ and the shear field along $y$, so the splitting is multiplied by $\sqrt{1+(3.7D/C_3)^2}$. The correction stays below 10\% if $|D/C_3|$ is below about 0.12.

Thin channels break the bulk assumption. In a hard-wall layer of thickness $d$ normal to $z$, $k_z^2$ in Eq.~(\ref{cubic}) is replaced by $(\pi/d)^2$ in the lowest subband, which creates another linear term. For $\mathbf k\parallel[100]$ its field has size $\gamma(\pi/d)^2k$ along $x$. It equals the shear field at $d=\pi\sqrt{2\gamma/(C_3\varepsilon_{xy})}=31$ nm, where the total splitting is $\sqrt2$ times the shear value. For thinner layers at this strain, the confinement term is the larger.

These estimates assume a flat well. GaAs is piezoelectric, and $\varepsilon_{xy}$ polarizes it along $z$. With a rough piezoelectric constant of 0.16 C/m$^2$, the bound charge on each outer face of the sheared crystal corresponds to $2\times10^{11}$ electrons per cm$^2$, while a 31 nm layer at the present density holds only $0.9\times10^{11}$. The unscreened field, about 3 mV/nm, tilts the well, changes the confinement term and can add a spin-orbit field of its own. The thickness of 31 nm therefore applies only if this field is compensated. In a much thicker channel the electrons can screen the interior, but this charge alone may deplete some 70 nm near one face, and charge trapped at the surfaces can deplete more.

\section{What each derivation assumes}

The invariant derivation assumes the $T_d$ symmetry of the unstrained crystal, time reversal, an isolated doublet with an $s$-like orbital part, and an expansion in small $\mathbf k$ and $\varepsilon$. It needs no list of bands and no value for the gap. It therefore fixes the tensor form for any microscopic origin of $C_3$, but gives neither its size nor its sign. The sign also depends on the labelling of the axes: exchanging the two atomic species is equivalent to an inversion, which reverses both $C_3$ and $\gamma$. Their relative sign has physical meaning; here both were taken positive.

The band derivation assumes more. It keeps one conduction and one valence multiplet, puts the spin-orbit coupling inside the valence block, and requires $P|\mathbf k|$ and $|C_2\mathbf e|$ to be small beside $E_g$. In the example they are about 0.1 eV and 3 meV, against 1.5 eV. In return it gives a mechanism and the dependence on gap and spin-orbit splitting. Remote bands can change the constant in Eq.~(\ref{c3}), but not the vector product.

The band model also omits terms that symmetry allows. Diagonal strain preserves the three twofold rotations, which forbid any spin-independent coupling of $S$ to $X$, $Y$ or $Z$ at $\mathbf k=0$. The model has no other kind, so an electron that leaves $S$ by a coupling linear in $\mathbf k$ must return by another. The result is at least quadratic and $D=0$. Symmetry does allow a spin-dependent coupling proportional to $i\sigma_x(\varepsilon_{yy}-\varepsilon_{zz})$ between $S$ and $X$, with its cyclic partners, and this would give a nonzero $D$ in the same basis. The zero thus reflects the couplings kept and is no estimate of $D$ in GaAs. The cubic constant $\gamma$ is absent as well: without strain $\mathbf V=iP\mathbf k$, so $\mathbf V\times\mathbf V^*=0$. A calculation for a real channel can take the tensor structure from the first derivation, but it needs $C_3$, $D$ and $\gamma$ from measurement or from a fuller band calculation. If an electric field acts across the channel, the spin-orbit term it creates must be considered as well.
